# Variational binding energy of a single-valley donor in silicon: a program that tests the result

```python
# Result under test: for H = -dx^2 - dy^2 - gamma dz^2 - 2/r (effective units),
# the trial function exp(-sqrt((x^2+y^2)/a^2 + z^2/b^2)) has maximum binding
#   W = 3 B^2 / (2 + gamma/beta^2),  B = theta/sin(theta),  beta = b/a = cos(theta),
# where gamma = 2 G cos(theta)^2/(tan(theta)-G) and G = 1/theta - cot(theta).
# gamma = transverse mass / longitudinal mass; a, b = envelope radii.
# Length unit: eps*a0/m_t.  Energy unit: m_t*Ry/eps^2.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import eval_genlaguerre, eval_legendre, gammaln, roots_laguerre

m_t, m_l, eps = 0.19, 0.92, 11.7
gamma_si = m_t / m_l
rydberg_mev = const.physical_constants["Rydberg constant times hc in eV"][0] * 1e3
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
coulomb_mev_nm = const.e / (4 * np.pi * const.epsilon_0) * 1e12
energy_unit = rydberg_mev * m_t / eps**2
length_unit = bohr_nm * eps / m_t


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (x + 1) * (high - low) / 2, w * (high - low) / 2


def gamma_of_theta(theta):
    g = 1 / theta - 1 / np.tan(theta)
    return 2 * g * np.cos(theta)**2 / (np.tan(theta) - g)


def optimum(gamma):
    theta = brentq(lambda t: gamma_of_theta(t) - gamma, 0.01, 1.57, xtol=1e-13)
    beta = np.cos(theta)
    b_factor = theta / np.sin(theta)
    a_factor = (2 + gamma / beta**2) / 3
    a = a_factor / b_factor
    return theta, beta, a, beta * a, b_factor**2 / a_factor


# Expectation values from the definition, with finite-difference gradients.
MU, W_MU = gauss(60, 0, 1)
R_UNIT, W_R = gauss(160, 0, 1)


def quadrature_energy(a, b, gamma):
    r_max = 20 * max(a, b)
    r = R_UNIT[:, None] * r_max
    rho, z = r * np.sqrt(1 - MU**2), r * MU
    weight = W_R[:, None] * r_max * W_MU * r**2

    def envelope(p, q):
        return np.exp(-np.sqrt(p**2 / a**2 + q**2 / b**2))

    h = 1e-4
    d_rho = (envelope(rho + h, z) - envelope(rho - h, z)) / (2 * h)
    d_z = (envelope(rho, z + h) - envelope(rho, z - h)) / (2 * h)
    density = envelope(rho, z)**2
    norm = np.sum(weight * density)
    kinetic = np.sum(weight * (d_rho**2 + gamma * d_z**2)) / norm
    potential = -2 * np.sum(weight * density / r) / norm
    return kinetic, potential


for a, b in ((1.1, 0.6), (0.8, 1.3)):
    kin, pot = quadrature_energy(a, b, gamma_si)
    beta = b / a
    if beta < 1:
        factor = np.arccos(beta) / np.sqrt(1 - beta**2)
    else:
        factor = np.arccosh(beta) / np.sqrt(beta**2 - 1)
    assert abs(kin - (2 / a**2 + gamma_si / b**2) / 3) < 1e-5
    assert abs(pot + 2 * factor / a) < 1e-5

theta, beta, a_opt, b_opt, w_trial = optimum(gamma_si)
direct = minimize(lambda p: sum(quadrature_energy(np.exp(p[0]), np.exp(p[1]), gamma_si)),
                  [0.0, 0.0], method="Nelder-Mead",
                  options={"xatol": 1e-6, "fatol": 1e-10})
assert abs(direct.fun + w_trial) < 1e-5
assert np.allclose(np.exp(direct.x), [a_opt, b_opt], atol=1e-3)
kin_opt, pot_opt = quadrature_energy(a_opt, b_opt, gamma_si)
assert abs(2 * kin_opt + pot_opt) < 1e-4

# Uniqueness: coefficient ratios and monotonic fall of gamma(theta).
t = sp.symbols("t")
tan_series = sp.series(sp.tan(t), t, 0, 10).removeO()
g_series = sp.expand(1 / t - sp.series(sp.cot(t), t, 0, 10).removeO())
for n in range(1, 5):
    ratio = tan_series.coeff(t, 2 * n - 1) / g_series.coeff(t, 2 * n - 1)
    assert sp.simplify(ratio - (4**n - 1)) == 0
assert np.all(np.diff(gamma_of_theta(np.linspace(0.02, 1.56, 1500))) < 0)

# Shape scan, oblate and prolate, with the angular average done by quadrature.
betas = np.linspace(0.1, 3, 2901)
mu_scan, w_scan = gauss(200, 0, 1)
b_scan = np.array([np.sum(w_scan / np.sqrt(1 - mu_scan**2 + s**2 * mu_scan**2))
                   for s in betas])
assert np.all(b_scan * betas**(1 / 3) <= 1 + 1e-10)
for gamma in (0.05, gamma_si, 0.6, 0.95):
    scan = 3 * b_scan**2 / (2 + gamma / betas**2)
    best = optimum(gamma)[4]
    assert abs(scan.max() - best) < 1e-5
    assert np.all(scan[betas > 1.0005] < 3 / (2 + gamma))
    assert 3 / (2 + gamma) < best < gamma**(-1 / 3)


# Full single-valley problem: stretch z to make the kinetic energy isotropic.
# Radial functions u = x^s exp(-x/2) L_n^(2s)(x), x = 2*kappa*r, even l only.
# s = 2 for l > 0 admits the linear onset driven by the anisotropic 1/r term.
def full_binding(gamma, n_radial, l_max, kappa):
    x, wx = roots_laguerre(80)
    mu, wm = gauss(160, -1, 1)
    ls = list(range(0, l_max + 1, 2))
    values, kinetic = [], []
    for l in ls:
        s = 1 if l == 0 else 2
        u, du = [], []
        for n in range(n_radial):
            norm = np.exp(0.5 * (gammaln(n + 1) - gammaln(n + 2 * s + 1)))
            lag = eval_genlaguerre(n, 2 * s, x)
            dlag = -eval_genlaguerre(n - 1, 2 * s + 1, x) if n else np.zeros_like(x)
            u.append(norm * x**s * lag)
            du.append(norm * (s * x**(s - 1) * lag + x**s * (dlag - lag / 2)))
        u, du = np.array(u), np.array(du)
        values.append(u)
        kinetic.append((du * wx) @ du.T + l * (l + 1) * (u * wx / x**2) @ u.T)
    angular = np.array([np.sqrt((2 * l + 1) / 2) * eval_legendre(l, mu) for l in ls])
    g = (angular * wm / np.sqrt(1 - (1 - gamma) * mu**2)) @ angular.T
    size = n_radial * len(ls)
    h = np.zeros((size, size))
    for i in range(len(ls)):
        rows = slice(i * n_radial, (i + 1) * n_radial)
        for j in range(len(ls)):
            cols = slice(j * n_radial, (j + 1) * n_radial)
            h[rows, cols] = -4 * kappa * g[i, j] * (values[i] * wx / x) @ values[j].T
        h[rows, rows] += 4 * kappa**2 * kinetic[i]
    return -np.linalg.eigvalsh((h + h.T) / 2)[0]


assert abs(full_binding(1.0, 16, 4, 1.2) - 1) < 1e-7
w_small = full_binding(gamma_si, 14, 10, 1.25)
w_full = full_binding(gamma_si, 20, 16, 1.25)
basis_shift = (w_full - w_small) * energy_unit
assert abs(basis_shift) < 0.02
assert w_trial < w_full < 1.05 * w_trial
assert w_full < gamma_si**(-1 / 3)

binding = w_trial * energy_unit
assert abs(binding - 30) < 1.5
a_nm, b_nm = a_opt * length_unit, b_opt * length_unit
density_0 = 1 / (np.pi * a_nm**2 * b_nm)


# Integral of F_i F_j cos(q.r)/r over space; the radial part is done in closed form.
def intervalley_integral(axis_i, axis_j, q_vector, a, b):
    q = np.linalg.norm(q_vector)
    e3 = q_vector / q
    helper = np.array([0.3, 0.5, 0.8])
    e1 = np.cross(e3, helper)
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(e3, e1)
    mu, wm = gauss(1200, -1, 1)
    phi = 2 * np.pi * np.arange(48) / 48
    side = np.cos(phi)[:, None] * e1 + np.sin(phi)[:, None] * e2
    n = np.sqrt(1 - mu**2)[:, None, None] * side + mu[:, None, None] * e3
    decay = sum(np.sqrt((1 - n[..., k]**2) / a**2 + n[..., k]**2 / b**2)
                for k in (axis_i, axis_j))
    kernel = np.real(1 / (decay - 1j * q * mu[:, None])**2)
    return np.sum(wm[:, None] * kernel) * 2 * np.pi / 48 / (np.pi * a**2 * b)


lattice_nm, valley_fraction = 0.543, 0.85
k0 = valley_fraction * 2 * np.pi / lattice_nm
q_opposite = np.array([0.0, 0.0, 2 * k0])
q_adjacent = np.array([k0, -k0, 0.0])
sphere = intervalley_integral(0, 1, q_adjacent, 2.0, 2.0)
sphere_formula = 4 * np.pi / (2 * k0**2 + 4 / 2.0**2) / (np.pi * 2.0**3)
assert abs(sphere / sphere_formula - 1) < 1e-6
opposite = coulomb_mev_nm * intervalley_integral(2, 2, q_opposite, a_nm, b_nm)
adjacent = coulomb_mev_nm * intervalley_integral(0, 1, q_adjacent, a_nm, b_nm)
singlet_unscreened = opposite + 4 * adjacent
singlet_screened = singlet_unscreened / eps

# Loss of screening inside one bond length, with the potential matched at its edge.
bond_nm = np.sqrt(3) / 4 * lattice_nm
r, wr = gauss(40, 0, bond_nm)
inverse_radius = np.sqrt((1 - MU**2) / a_nm**2 + MU**2 / b_nm**2)
core_density = density_0 * np.exp(-2 * r[:, None] * inverse_radius)
core_integral = 4 * np.pi * np.sum(wr[:, None] * W_MU * core_density
                                   * (r - r**2 / bond_nm)[:, None])
uniform_limit = density_0 * 2 * np.pi * bond_nm**2 / 3
assert uniform_limit * np.exp(-2 * bond_nm / b_nm) < core_integral < uniform_limit
core_shift = coulomb_mev_nm * (1 - 1 / eps) * core_integral

doping_cm3, temperature = 1e16, 300.0
spacing_nm = doping_cm3**(-1 / 3) * 1e7
neighbour_mev = coulomb_mev_nm / eps / spacing_nm
thermal_mev = const.k * temperature / const.e * 1e3
field_mv_cm = binding * 1e-3 / (a_nm * 1e-7) * 1e-6
eps_low = 11.4
binding_low_eps = w_trial * rydberg_mev * m_t / eps_low**2
inverse_mass = 3 / (2 / m_t + 1 / m_l)
dos_mass = (m_t**2 * m_l)**(1 / 3)


def isotropic_mev(mass):
    return rydberg_mev * mass / eps**2


print(f"transverse mass = {m_t:.2f} m0")
print(f"longitudinal mass = {m_l:.2f} m0")
print(f"relative permittivity = {eps:.1f}")
print(f"mass ratio gamma = {gamma_si:.5f}")
print(f"effective energy unit = {energy_unit:.3f} meV")
print(f"effective length unit = {length_unit:.4f} nm")
print(f"optimum theta = {theta:.5f} rad")
print(f"optimum beta = b/a = {beta:.5f}")
print(f"angular factor B = {theta / np.sin(theta):.5f}")
print(f"kinetic factor A = {(2 + gamma_si / beta**2) / 3:.5f}")
print(f"optimum a = {a_opt:.5f} effective length units")
print(f"optimum b = {b_opt:.5f} effective length units")
print(f"transverse radius a = {a_nm:.3f} nm")
print(f"longitudinal radius b = {b_nm:.3f} nm")
print(f"binding W = {w_trial:.5f} effective energy units")
print(f"trial kinetic energy = {kin_opt * energy_unit:.3f} meV")
print(f"trial potential energy = {pot_opt * energy_unit:.3f} meV")
print(f"trial binding energy = {binding:.3f} meV")
print(f"trial binding energy, converted = {binding / 1e3:.5f} eV")
print(f"direct numerical minimum binding = {-direct.fun * energy_unit:.3f} meV")
print(f"inverse-average mass = {inverse_mass:.4f} m0")
print(f"its isotropic binding = {isotropic_mev(inverse_mass):.3f} meV")
print(f"gain from ellipsoidal shape = {binding - isotropic_mev(inverse_mass):.3f} meV")
print(f"density-of-states mass = {dos_mass:.4f} m0")
print(f"its isotropic binding = {isotropic_mev(dos_mass):.3f} meV")
print(f"isotropic binding, transverse mass = {isotropic_mev(m_t):.3f} meV")
print(f"isotropic binding, longitudinal mass = {isotropic_mev(m_l):.3f} meV")
print(f"large-basis single-valley binding = {w_full * energy_unit:.4f} meV")
print(f"basis shift (14 radial, l<=10 to 20, l<=16) = {basis_shift:.5f} meV")
print(f"binding missed by trial form = {(w_full - w_trial) * energy_unit:.4f} meV")
print(f"rough lattice constant = {lattice_nm:.3f} nm")
print(f"rough valley position = {valley_fraction:.2f} of 2 pi/lattice constant")
print(f"envelope density at donor = {density_0:.5f} nm^-3")
print(f"intervalley singlet lowering, full screening = {singlet_screened:.2f} meV")
print(f"intervalley singlet lowering, no screening = {singlet_unscreened:.1f} meV")
print(f"bond length = {bond_nm:.3f} nm")
print(f"first-order lowering from lost screening in bond length = {core_shift:.1f} meV")
print(f"trial binding at permittivity {eps_low:.1f} = {binding_low_eps:.3f} meV")
print(f"chosen donor density = {doping_cm3:.1e} cm^-3")
print(f"donor spacing as inverse cube root of density = {spacing_nm:.1f} nm")
print(f"Coulomb energy at that spacing = {neighbour_mev:.2f} meV")
print(f"thermal energy at {temperature:.0f} K = {thermal_mev:.2f} meV")
print(f"field scale binding/(e a) = {field_mv_cm:.3f} MV/cm")
print("tests ok")
```

It prints:

```
transverse mass = 0.19 m0
longitudinal mass = 0.92 m0
relative permittivity = 11.7
mass ratio gamma = 0.20652
effective energy unit = 18.884 meV
effective length unit = 3.2586 nm
optimum theta = 0.96027 rad
optimum beta = b/a = 0.57330
angular factor B = 1.17200
kinetic factor A = 0.87612
optimum a = 0.74754 effective length units
optimum b = 0.42857 effective length units
transverse radius a = 2.436 nm
longitudinal radius b = 1.397 nm
binding W = 1.56779 effective energy units
trial kinetic energy = 29.607 meV
trial potential energy = -59.214 meV
trial binding energy = 29.607 meV
trial binding energy, converted = 0.02961 eV
direct numerical minimum binding = 29.607 meV
inverse-average mass = 0.2583 m0
its isotropic binding = 25.675 meV
gain from ellipsoidal shape = 3.932 meV
density-of-states mass = 0.3214 m0
its isotropic binding = 31.948 meV
isotropic binding, transverse mass = 18.884 meV
isotropic binding, longitudinal mass = 91.440 meV
large-basis single-valley binding = 29.6490 meV
basis shift (14 radial, l<=10 to 20, l<=16) = 0.00000 meV
binding missed by trial form = 0.0421 meV
rough lattice constant = 0.543 nm
rough valley position = 0.85 of 2 pi/lattice constant
envelope density at donor = 0.03841 nm^-3
intervalley singlet lowering, full screening = 1.42 meV
intervalley singlet lowering, no screening = 16.6 meV
bond length = 0.235 nm
first-order lowering from lost screening in bond length = 5.2 meV
trial binding at permittivity 11.4 = 31.186 meV
chosen donor density = 1.0e+16 cm^-3
donor spacing as inverse cube root of density = 46.4 nm
Coulomb energy at that spacing = 2.65 meV
thermal energy at 300 K = 25.85 meV
field scale binding/(e a) = 0.122 MV/cm
tests ok
```
